# Landau coefficients from noisy P–E data by weighted E/P regression: a program that tests the result

```python
# Result under test: below a second-order ferroelectric transition the
# homogeneous state of a quartic Landau energy obeys E/P = a + b P^2.
# A weighted regression of E/P on
# P^2 returns a, b and their covariance from noisy data, provided that
#   - the residual variance is (sE^2 + kappa^2 sP^2)/P^2, kappa = a + 3 b P^2,
#   - weights and instrument use the branch value P*(E), not the noisy P,
#   - fields at which opposite domains can exist are excluded.
# Units: E in kV/cm, P in uC/cm2, a in kV cm/uC, b in kV cm5/uC3.
# sE, sP: standard deviations of the readings; Ps: spontaneous polarization;
# Ec: field above which the opposite homogeneous state does not exist.
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import least_squares

E_UNIT, P_UNIT = 1e5, 1e-2             # V/m and C/m2
A_UNIT, B_UNIT = E_UNIT / P_UNIT, E_UNIT / P_UNIT**3
a_true, b_true = -10.0, 6.0
sE, sP = 0.05, 0.01
E_set = np.arange(1, 81) * 0.25        # programmed fields
closure = 4.5                          # domains vanish at this field
BLOCK, LIMIT = 8, 3.0                  # guard: block size, threshold
rng = np.random.default_rng(7)


def branch(E, a, b):
    """Stable root of a P + b P^3 = E for E > 0, by Newton from above."""
    P = np.sqrt(np.maximum(-a, 0) / b) + np.cbrt(E / b)
    for _ in range(9):
        P = P - (a * P + b * P * P * P - E) / (a + 3 * b * P * P)
    return P


def fit(E, P, keep, smooth=True):
    """Regress E/P on P^2, one data set per row; keep is a mask.
    Returns a, b, var a, var b, cov(a,b)."""
    x, y = P * P, E / P
    Pm, w = P, keep * np.ones_like(P)
    for _ in range(7):
        W, z = w * Pm * P, Pm * Pm
        S = W.sum(1)
        zc = z - ((W * z).sum(1) / S)[:, None]
        b = (W * zc * y).sum(1) / (W * zc * x).sum(1)
        a = ((W * y).sum(1) - b * (W * x).sum(1)) / S
        if smooth:
            Pm = branch(E, a[:, None], b[:, None])
        kappa = a[:, None] + 3 * b[:, None] * Pm * Pm
        w = keep / (sE**2 + (kappa * sP)**2)
    omega, z = w * Pm * Pm, Pm * Pm
    S = omega.sum(1)
    zbar = (omega * z).sum(1) / S
    vb = 1 / (omega * (z - zbar[:, None])**2).sum(1)
    if smooth:
        a = a + 3 * b * sP**2          # mean of the cube of a noisy P
    return a, b, 1 / S + zbar**2 * vb, vb, -zbar * vb


def coercive(a, b):
    return 2 * (-a)**1.5 / (3 * np.sqrt(3 * b))


def standardized(E, P, a, b):
    """Residual in E over its standard deviation, its sigma, and P*(E)."""
    a, b = a[:, None], b[:, None]
    Pm = branch(E, a, b)
    sigma = np.sqrt(sE**2 + ((a + 3 * b * Pm * Pm) * sP)**2)
    return (E - a * P - b * P * P * P) / sigma, sigma, Pm


def analyse(E, P, guard_rounds=3):
    """Choose the points, then fit.  Returns fit, mask, cut field, Ec, se."""
    a, b, va, vb, cab = fit(E, P, E_set >= E_set[-1] / 2)
    Ec = coercive(a, b)
    ga, gb = 1.5 * Ec / a, -0.5 * Ec / b
    se = np.sqrt(ga**2 * va + gb**2 * vb + 2 * ga * gb * cab)
    cut = Ec + 2 * se
    keep = E_set > cut[:, None]
    for _ in range(guard_rounds):
        first = keep.argmax(1)[:, None]
        low = keep & (np.arange(E_set.size) < first + BLOCK)
        rest = keep & ~low
        a, b, va, vb, cab = fit(E, P, rest)
        u, sigma, Pm = standardized(E, P, a, b)
        h1 = (low * Pm / sigma).sum(1)
        h2 = (low * Pm**3 / sigma).sum(1)
        spread = np.sqrt(BLOCK + h1**2 * va + h2**2 * vb + 2 * h1 * h2 * cab)
        fail = (low * u).sum(1) / spread > LIMIT
        keep = np.where(fail[:, None], rest, keep)
    return fit(E, P, keep), keep, cut, Ec, se


def spontaneous(result):
    """Ps and its standard error, covariance included."""
    a, b, va, vb, cab = result
    x0 = -a / b
    vx = (va + x0**2 * vb + 2 * x0 * cab) / b**2
    return np.sqrt(x0), np.sqrt(vx) / (2 * np.sqrt(x0))


def opposite(E):
    """Metastable root of the cubic, polarization against the field."""
    return np.roots([b_true, 0, a_true, -E]).real.min()


# ---- noise-free curves ---------------------------------------------------
Ps_true = np.sqrt(-a_true / b_true)
Ec_true = coercive(a_true, b_true)
P_single = branch(E_set, a_true, b_true)
f_rev = np.where(E_set < closure, 0.5 * (1 - E_set / closure)**2, 0.0)
P_minus = np.array([opposite(E) if E < closure else 0.0 for E in E_set])
P_mixed = (1 - f_rev) * P_single + f_rev * P_minus
f_pin = np.where(E_set < 8, 0.5 * (1 - E_set / 8)**2, 0.0)
P_pinned = (1 - f_pin) * P_single - f_pin * Ps_true


def count_real(E):
    roots = np.roots([b_true, 0, a_true, -E])
    return int((abs(roots.imag) < 1e-9).sum())


# the opposite state disappears at Ec
assert count_real(0.999 * Ec_true) == 3 and count_real(1.001 * Ec_true) == 1

# a small reversed fraction lifts the point above the line
E_t, f_t = 2.0, 0.005
P_up, P_dn = branch(E_t, a_true, b_true), opposite(E_t)
P_av = P_up - f_t * (P_up - P_dn)
lift = E_t / P_av - a_true - b_true * P_av**2
lift_formula = (a_true + 3*b_true*P_up**2) * f_t * (P_up - P_dn) / P_up
assert abs(lift / lift_formula - 1) < 0.05     # first order in f

# mean field computed from a noisy P, by Gauss-Hermite quadrature
node, weight = np.polynomial.hermite_e.hermegauss(8)
noisy = 1.5 + 0.1 * node
mean_E = (weight * (a_true*noisy + b_true*noisy**3)).sum() / weight.sum()
exact_E = a_true * 1.5 + b_true * 1.5**3
assert abs(mean_E - exact_E - 3 * b_true * 0.1**2 * 1.5) < 1e-9

# ---- the example: one noisy data set ------------------------------------
E_obs = (E_set + sE * rng.normal(size=80))[None]
P_obs = (P_mixed + sP * rng.normal(size=80))[None]
res, keep, cut, Ec_top, se_top = analyse(E_obs, P_obs)
a_fit, b_fit, va, vb, cab = [q[0] for q in res]
se_a, se_b = np.sqrt(va), np.sqrt(vb)
Ps_fit, se_Ps = [q[0] for q in spontaneous(res)]
u_all = standardized(E_obs, P_obs, res[0], res[1])[0][0]
mask = keep[0]
n_keep = int(mask.sum())
chi2 = (u_all[mask]**2).sum() / (n_keep - 2)
b_naive, a_naive = np.polyfit(P_obs[0]**2, E_obs[0] / P_obs[0], 1)
assert abs(a_fit - a_true) < 4 * se_a and abs(b_fit - b_true) < 4 * se_b
assert abs(b_naive - b_true) > 10 * se_b

# independent road: maximum likelihood with every true P as an unknown
Ek, Pk = E_obs[0][mask], P_obs[0][mask]


def misfit(q):
    p = q[2:]
    return np.concatenate([(p - Pk) / sP, (q[0]*p + q[1]*p**3 - Ek) / sE])


ml = least_squares(misfit, np.concatenate([[-9.0, 5.5], Pk]), x_scale='jac',
                   xtol=1e-12, ftol=1e-12)
ml_cov = np.linalg.inv(ml.jac.T @ ml.jac)[:2, :2]
assert abs(ml.x[0] - a_fit) < 0.3 * se_a
assert abs(ml.x[1] - b_fit) < 0.3 * se_b
assert np.allclose(ml_cov, [[va, cab], [cab, vb]], rtol=0.06)

# ---- repeated loops: bias, errors, exclusion ------------------------------
R = 3000
E_mc = E_set + sE * rng.normal(size=(R, 80))
dP = sP * rng.normal(size=(R, 80))
mc, keep_mc = analyse(E_mc, P_mixed + dP)[:2]
sd_a, sd_b = mc[0].std(), mc[1].std()
bias_a = (mc[0].mean() - a_true) / sd_a
bias_b = (mc[1].mean() - b_true) / sd_b
ratio_a = sd_a / np.sqrt(mc[2].mean())
ratio_b = sd_b / np.sqrt(mc[3].mean())
Ps_mc, se_Ps_mc = spontaneous(mc)
ratio_Ps = Ps_mc.std() / se_Ps_mc.mean()
u_mc = standardized(E_mc, P_mixed + dP, mc[0], mc[1])[0]
chi2_mc = ((keep_mc * u_mc**2).sum(1) / (keep_mc.sum(1) - 2)).mean()
assert abs(bias_a) < 0.15 and abs(bias_b) < 0.15
assert max(abs(ratio_a - 1), abs(ratio_b - 1), abs(ratio_Ps - 1)) < 0.07
assert abs(chi2_mc - 1) < 0.02

# plain regression (noisy P in weight and regressor) against predicted bias
fixed = E_set >= 5.75
plain = fit(E_mc, P_single + dP, fixed, smooth=False)
p = P_single[fixed]
kap = a_true + 3 * b_true * p**2
w = 1 / (sE**2 + (kap * sP)**2)
dw = -2 * kap * 6 * b_true * p * sP**2 * w**2
v, dv = np.array([p, p**3]), np.array([np.ones_like(p), 3 * p**2])
score = -sP**2 * (kap * (dw*v + w*dv) + 3 * b_true * p * w * v).sum(1)
pred = np.linalg.solve((w * v) @ v.T, score)
plain_b = plain[1].mean() - b_true
plain_sd = plain[1].std()
# tolerance: four Monte Carlo errors plus 15 %, mainly for the finite number
# of points (noise in the matrix correlates with the residuals)
assert abs(plain_b - pred[1]) < 4*plain_sd/np.sqrt(R) + 0.15*abs(pred[1])
assert abs(plain_b) / plain_sd > 2 * abs(bias_b)

# domains pinned by defects up to 8 kV/cm: guard on and off
on = analyse(E_mc, P_pinned + dP)[0]
off = analyse(E_mc, P_pinned + dP, guard_rounds=0)[0]
pin_on = (on[1].mean() - b_true) / sd_b
pin_off = (off[1].mean() - b_true) / sd_b
assert abs(pin_on) < 1 and abs(pin_off) > 5

# ---- neglected effects, by refitting distorted noise-free data ------------
clean = fit(E_set[None], P_single[None], mask)


def shift(E, P):
    r = fit(E[None], P[None], mask)
    return r[0][0] - clean[0][0], r[1][0] - clean[1][0]


s = 0.95                               # scale error of P
da_s, db_s = shift(E_set, s * P_single)
assert np.isclose(a_true + da_s, a_true / s, rtol=1e-3)
assert np.isclose(b_true + db_s, b_true / s**3, rtol=1e-3)

T0, Tc, a0 = 440.0, 450.0, 1.0         # K, K, kV cm/(uC K)
assert np.isclose(a0 * (T0 - Tc), a_true)
heat_cap = 2.5e6                       # J/(m3 K), rough
a0_SI = a0 * A_UNIT
rise = T0 * np.expm1(a0_SI * (P_single**2 - Ps_true**2) * P_UNIT**2
                     / (2 * heat_cap))
da_ad, db_ad = shift(E_set + a0 * rise * P_single, P_single)
db_formula = a0_SI**2 * T0 / (2 * heat_cap) / B_UNIT
assert abs(db_ad / db_formula - 1) < 0.03
thick, diffus, sweep = 3e-4, 5e-7, 0.25   # m, m2/s (rough), s
tau = thick**2 / (np.pi**2 * diffus)
lag = rise[-1] * tau / sweep

P_sat = 5.0                            # full dipole alignment, rough
c6 = 3 * b_true / (5 * P_sat**2)       # two-state mean-field ratio
da_6, db_6 = shift(E_set + c6 * P_single**5, P_single)
omega = (w * p**2)
xbar = (omega * p**2).sum() / omega.sum()
assert abs(db_6 / (2 * c6 * xbar) - 1) < 0.1

vac = epsilon_0 * E_UNIT / P_UNIT
da_v, db_v = shift(E_set, P_single + vac * E_set)
da_bg, db_bg = shift(E_set, P_single + 10 * vac * E_set)
layer = 1e-8 / (epsilon_0 * 30 * thick) / A_UNIT
da_l, db_l = shift(E_set + layer * P_single, P_single)
assert abs(da_l / layer - 1) < 0.02 and abs(db_l) < 1e-3
leak = 1e-10 * E_set[-1] * E_UNIT / 2 * sweep / P_UNIT

# ---- output ---------------------------------------------------------------
print(f"input a = {a_true:.1f} kV cm/uC, b = {b_true:.1f} kV cm5/uC3")
print(f"input errors: sE = {sE} kV/cm, sP = {sP} uC/cm2")
print(f"fields: {E_set.size} from {E_set[0]} to {E_set[-1]} kV/cm")
print(f"true Ps = {Ps_true:.4f} uC/cm2, true Ec = {Ec_true:.3f} kV/cm")
print(f"P at top field = {P_single[-1]:.3f} uC/cm2")
print(f"upper-half fit: Ec = {Ec_top[0]:.2f} +- {se_top[0]:.2f} kV/cm")
print(f"cut field = {cut[0]:.2f} kV/cm, lowest kept = {E_set[mask][0]} kV/cm")
print(f"points kept = {n_keep}, reduced chi-square = {chi2:.3f}")
print(f"a = {a_fit:.3f} +- {se_a:.3f} kV cm/uC")
print(f"b = {b_fit:.3f} +- {se_b:.3f} kV cm5/uC3")
print(f"correlation of a and b = {cab / (se_a * se_b):.4f}")
print(f"Ps = {Ps_fit:.4f} +- {se_Ps:.4f} uC/cm2")
print(f"SI: a = {a_fit*A_UNIT:.3e} +- {se_a*A_UNIT:.1e} V m/C")
print(f"SI: b = {b_fit*B_UNIT:.3e} +- {se_b*B_UNIT:.1e} V m5/C3")
print(f"max. likelihood: a = {ml.x[0]:.3f} kV cm/uC, b = {ml.x[1]:.3f} kV cm5/uC3")
print(f"naive, all points: a = {a_naive:.2f} kV cm/uC, b = {b_naive:.2f} kV cm5/uC3")
for k in (3, 7, 11, 15):
    print(f"E = {E_set[k]:.0f} kV/cm: reversed {100*f_rev[k]:.2f} %, "
          f"P = {P_obs[0, k]:.3f} uC/cm2, excess {u_all[k]:.1f} sigma")
print(f"lift at 2 kV/cm, f = 0.005: {lift:.4f}, formula {lift_formula:.4f} kV cm/uC")
print(f"repeated loops = {R}, mean reduced chi-square = {chi2_mc:.3f}")
print(f"bias in standard deviations: a {bias_a:.3f}, b {bias_b:.3f}")
print(f"scatter/predicted error: a {ratio_a:.3f}, b {ratio_b:.3f}, Ps {ratio_Ps:.3f}")
print(f"plain regression: bias of b = {plain_b:.4f}, predicted {pred[1]:.4f} kV cm5/uC3")
print(f"plain regression: bias of b = {plain_b/plain_sd:.2f} standard deviations")
print(f"pinned domains, bias of b: guard on {pin_on:.2f}, off {pin_off:.1f} std dev of unpinned loops")
print("shifts below: a in kV cm/uC, b in kV cm5/uC3")
print(f"P read 5 % low: a {da_s:.3f}, b {db_s:.3f}")
print(f"P^6 energy term at fixed P, c = {c6:.3f} kV cm9/uC5: a {da_6:.3f}, b {db_6:.3f}")
print(f"eps0 E not subtracted: a {da_v:.3f}, b {db_v:.3f}")
print(f"background permittivity 10 in P: a {da_bg:.3f}, b {db_bg:.3f}")
print(f"fully adiabatic sweep: a {da_ad:.3f}, b {db_ad:.3f}")
print(f"adiabatic b shift from formula = {db_formula:.3f}")
print(f"adiabatic warming from Ps to top field = {rise[-1]:.3f} K")
print(f"thermal time = {tau:.3f} s, sweep = {sweep} s, warming left = {lag:.3f} K")
print(f"temperature error 0.1 K: a {a0 * 0.1:.3f}")
print(f"series layer 10 nm, permittivity 30, crystal 0.3 mm: a {da_l:.4f}")
print(f"leakage charge at 1e-10 S/m = {leak:.4f} uC/cm2")
print(f"rough breakdown field 100 kV/cm / top field = {100 / E_set[-1]:.1f}")
print("no test failed")
```

Printed output:

```
input a = -10.0 kV cm/uC, b = 6.0 kV cm5/uC3
input errors: sE = 0.05 kV/cm, sP = 0.01 uC/cm2
fields: 80 from 0.25 to 20.0 kV/cm
true Ps = 1.2910 uC/cm2, true Ec = 4.969 kV/cm
P at top field = 1.860 uC/cm2
upper-half fit: Ec = 4.80 +- 0.32 kV/cm
cut field = 5.45 kV/cm, lowest kept = 5.5 kV/cm
points kept = 59, reduced chi-square = 0.838
a = -10.176 +- 0.266 kV cm/uC
b = 6.074 +- 0.093 kV cm5/uC3
correlation of a and b = -0.9926
Ps = 1.2944 +- 0.0072 uC/cm2
SI: a = -1.018e+08 +- 2.7e+06 V m/C
SI: b = 6.074e+11 +- 9.3e+09 V m5/C3
max. likelihood: a = -10.173 kV cm/uC, b = 6.073 kV cm5/uC3
naive, all points: a = -1.34 kV cm/uC, b = 2.99 kV cm5/uC3
E = 1 kV/cm: reversed 30.25 %, P = 0.558 uC/cm2, excess 24.2 sigma
E = 2 kV/cm: reversed 15.43 %, P = 0.982 uC/cm2, excess 24.9 sigma
E = 3 kV/cm: reversed 5.56 %, P = 1.287 uC/cm2, excess 11.6 sigma
E = 4 kV/cm: reversed 0.62 %, P = 1.448 uC/cm2, excess 1.1 sigma
lift at 2 kV/cm, f = 0.005: 0.2245, formula 0.2254 kV cm/uC
repeated loops = 3000, mean reduced chi-square = 0.999
bias in standard deviations: a -0.079, b 0.076
scatter/predicted error: a 1.008, b 1.008, Ps 1.009
plain regression: bias of b = -0.0662, predicted -0.0710 kV cm5/uC3
plain regression: bias of b = -0.71 standard deviations
pinned domains, bias of b: guard on -0.07, off -7.5 std dev of unpinned loops
shifts below: a in kV cm/uC, b in kV cm5/uC3
P read 5 % low: a -0.526, b 0.998
P^6 energy term at fixed P, c = 0.144 kV cm9/uC5: a -1.155, b 0.822
eps0 E not subtracted: a 0.068, b -0.033
background permittivity 10 in P: a 0.652, b -0.320
fully adiabatic sweep: a -0.147, b 0.088
adiabatic b shift from formula = 0.088
adiabatic warming from Ps to top field = 0.158 K
thermal time = 0.018 s, sweep = 0.25 s, warming left = 0.012 K
temperature error 0.1 K: a 0.100
series layer 10 nm, permittivity 30, crystal 0.3 mm: a 0.0125
leakage charge at 1e-10 S/m = 0.0025 uC/cm2
rough breakdown field 100 kV/cm / top field = 5.0
no test failed
```
